\section*{Choosing the Absorber Strength for Leaky TE Modes in Silicon}

\section{A loss without an absorbing material}

A silicon layer 220 nm thick, separated from a silicon substrate by 200 nm of oxide, loses about 2600 dB/cm from its TE mode, whose electric field lies in the plane of the layer, at a photon energy of 0.8 eV (vacuum wavelength 1550 nm), although every material in the calculation is lossless. The light tunnels through the oxide and does not come back. A solver in a finite box must represent this departure, and the setting that does so is the strength $\sigma$ of a complex-stretched absorbing layer.

Exterior complex scaling, a method for metastable electron states, uses the same kind of complex path. The connection is literal in one dimension. Take a planar stack with $x$ pointing into the substrate, non-magnetic isotropic layers, and
\begin{equation}
E_y=E(x)e^{i\beta z-i\omega t},\qquad \beta=k_0N,\qquad k_0=\omega/c
\end{equation}
in atomic units. Maxwell's equations give $\nabla\times\nabla\times\mathbf E=k_0^2\varepsilon\mathbf E$. Since $E_y$ does not depend on $y$, $\nabla\cdot\mathbf E=0$, and
\begin{equation}
E''=qE,\qquad q=\beta^2-k_0^2\varepsilon(x).
\label{wave}
\end{equation}
The tangential fields $E_y$ and $H_z\propto E'$ are continuous, hence so are $E$ and $E'$. Multiplied by $-1/2$, this is a Schr\"odinger equation with potential $-k_0^2\varepsilon/2$ and energy $W=-\beta^2/2$. A leaky mode is a resonance of width $-2\,\mathrm{Im}\,W=\mathrm{Im}\,\beta^2$.

\section{What the solver should reproduce}

Let the core occupy $0<x<d$ and the buried oxide $d<x<s=d+b$. Oxide also lies above the core, and the substrate is a half-space of the same silicon. Define
\begin{equation}
\kappa^2=k_0^2n_{\rm Si}^2-\beta^2,\qquad \gamma^2=\beta^2-k_0^2n_{\rm ox}^2,
\end{equation}
with positive real parts for $\kappa$ and $\gamma$. Above the core $E=e^{\gamma x}$, so at its lower face
\begin{align}
E_d&=\cos\kappa d+\frac{\gamma}{\kappa}\sin\kappa d,\\
E'_d&=-\kappa\sin\kappa d+\gamma\cos\kappa d.
\end{align}
Crossing the oxide gives
\begin{align}
E_s&=E_d\cosh\gamma b+\frac{E'_d}{\gamma}\sinh\gamma b,\\
E'_s&=\gamma E_d\sinh\gamma b+E'_d\cosh\gamma b.
\end{align}
In the substrate the wave must be outgoing, $E\propto e^{i\kappa(x-s)}$, so the root is fixed by
\begin{equation}
E'_s=i\kappa E_s.
\label{root}
\end{equation}

The signs follow from the flux. From \eqref{wave}, $E^*E''-E(E^*)''=2i\,\mathrm{Im}\,\beta^2\,|E|^2$. Integrating from $-\infty$ to $s$ and using \eqref{root},
\begin{equation}
\mathrm{Re}\,\kappa\,|E_s|^2=\mathrm{Im}\,\beta^2\int_{-\infty}^{s}|E|^2dx.
\label{flux}
\end{equation}
Outflow therefore means decay along $z$. But $\mathrm{Im}\,\kappa^2=-\mathrm{Im}\,\beta^2<0$, so $\mathrm{Im}\,\kappa<0$ and the field grows into the substrate. Light found deeper left the core earlier, where the guided amplitude was larger.

With rough indices 3.48 for silicon and 1.44 for oxide, \eqref{root} gives $N=2.853115+0.007269\,i$. The substrate amplitude grows by a factor $e$ in 23.7 $\mu$m. The guided power falls by a factor $e$ in 17.0 $\mu$m.

\subsection{The thick-oxide limit}

A closed formula shows what controls the loss. For infinite $b$ the mode is $E_0=\cos\kappa(x-d/2)$ in the core, with $\kappa\tan(\kappa d/2)=\gamma$. For finite $b$, write the oxide field as $Ae^{-\gamma(x-d)}+Be^{\gamma(x-d)}$. Condition \eqref{root} gives
\begin{equation}
R=\frac BA=e^{-2\gamma b}\frac{\gamma+i\kappa}{\gamma-i\kappa}
=e^{-2\gamma b}\frac{(\gamma+i\kappa)^2}{\gamma^2+\kappa^2}.
\end{equation}
At $x=d$ the logarithmic derivative is $-\gamma(1-R)/(1+R)\simeq-\gamma+2\gamma R$.

Let $E_1$ be the leaky field. Integrating $E_0E_1''-E_1E_0''=\delta\beta^2E_0E_1$ up to $d$ gives, to leading order,
\begin{equation}
\delta\beta^2\int_{-\infty}^{d}E_0^2dx
=E_0(d)^2\left(2\gamma R-\frac{\delta\beta^2}{2\gamma}\right).
\end{equation}
The last term is the change of $-\gamma$ with $\beta^2$. Moved to the left, it supplies the missing lower tail, since $\int_d^\infty E_0^2dx=E_0(d)^2/2\gamma$. Hence $\delta\beta^2=2\gamma R\,E_0(d)^2/\int E_0^2dx$, with the integral over all $x$.

For that integral, set $c=\cos(\kappa d/2)=E_0(d)$. Then $1/c^2=1+\gamma^2/\kappa^2$ and $\sin\kappa d=2c^2\gamma/\kappa$, so
\begin{align}
\frac{1}{c^2}\int E_0^2dx
&=\frac{1}{c^2}\left(\frac d2+\frac{\sin\kappa d}{2\kappa}\right)+\frac1\gamma\notag\\
&=\frac d2\,\frac{\kappa^2+\gamma^2}{\kappa^2}+\frac{\gamma}{\kappa^2}+\frac1\gamma\notag\\
&=\frac{\kappa^2+\gamma^2}{\kappa^2}\left(\frac d2+\frac1\gamma\right).
\end{align}
With $\mathrm{Im}\,R=2\gamma\kappa e^{-2\gamma b}/(\gamma^2+\kappa^2)$ and the power loss $\alpha=2\,\mathrm{Im}\,\beta\simeq\mathrm{Im}\,\beta^2/\beta$,
\begin{equation}
\alpha\simeq\frac{8\gamma^3\kappa^3e^{-2\gamma b}}
{\beta(\kappa^2+\gamma^2)^2(\gamma d+2)}.
\label{thick}
\end{equation}

For the example, the isolated core has $\kappa/k_0=1.9949$, $\gamma/k_0=2.4611$ and $N=2.8514$. The lengths are $k_0d=0.8919$ and $k_0b=0.8108$, so $e^{-2\gamma b}=0.01848$ and
\begin{equation}
\frac{\alpha}{k_0}\simeq\frac{8(14.91)(7.939)(0.01848)}{2.8514\,(10.037)^2(4.195)}=0.0145.
\end{equation}
Since $k_0=4.054\times10^4$ cm$^{-1}$ and a power loss of 1 cm$^{-1}$ is 4.343 dB/cm, this is 2556 dB/cm, 0.14\% below the root of \eqref{root}. At 100 nm of oxide the formula is 2.7\% low, because $R$ is no longer small. At 1000 nm the two agree to the digits printed.

\section{What the absorber strength does}

On a real coordinate with fixed walls, the problem with lossless layers is Hermitian and gives real $\beta^2$. To obtain the complex root, continue $x$ to a complex path $X(x)$. In each absorbing layer of thickness $L$ take
\begin{equation}
\frac{dX}{dx}=1+i\sigma t^2,\qquad 0\le t\le1,
\end{equation}
where $t$ is the fractional depth in the layer. The accumulated imaginary depth is $\sigma L/3$. Core and buried oxide are not stretched.

Measure $X$ from the substrate interface. The outgoing wave has modulus
\begin{equation}
|e^{i\kappa X}|=\exp(-\mathrm{Re}\,\kappa\,\mathrm{Im}\,X+|\mathrm{Im}\,\kappa|\,\mathrm{Re}\,X).
\end{equation}
It is small at the end if the stretch outweighs the growth. Then $\int E^2dX$, without complex conjugation, converges. Because $e^{2i\kappa X}$ is analytic, its substrate part is $iE_s^2/2\kappa$ for any such path. The absorber changes the field inside itself but leaves the pole where it was.

\subsection{The remaining reflection}

The path ends at a wall, $E=0$, at complex depth $X_w$. The substrate field is then proportional to $e^{i\kappa X}-ue^{-i\kappa X}$ with $u=e^{2i\kappa X_w}$. Its logarithmic derivative at the interface is
\begin{equation}
i\kappa\frac{1+u}{1-u}\simeq i\kappa+2i\kappa u.
\end{equation}
The argument used for the thick oxide applies again, now up to $s$. The change of $i\kappa$ with $\beta^2$ is $-i\,\delta\beta^2/2\kappa$; moved to the left, it supplies the substrate part of the norm. Therefore
\begin{equation}
\delta\beta^2_{\rm wall}=\frac{2i\kappa u\,E_s^2}{\int E^2dX},
\label{wall}
\end{equation}
to first order in $u$. Comparison with \eqref{flux} gives a practical reading: for a weakly leaking mode the shift, relative to $\mathrm{Im}\,\beta^2$, has modulus about $2|u|$. The wall error thus scales with the loss itself.

The example has a substrate domain of 1800 nm, of which $L=1600$ nm absorbs. Here $\mathrm{Re}\,\kappa=0.00808$ nm$^{-1}$. For $\sigma=0.8$ the imaginary depth is 427 nm, and
\begin{equation}
|u|=e^{-2(0.00808)(427)}\,e^{2(1800)/23700}\simeq1.2\times10^{-3}.
\end{equation}
The solver's index moves by $1.73\times10^{-5}$ in modulus. This is $2.4\times10^{-3}$ of $\mathrm{Im}\,N$, as $2|u|$ predicts, and the complex shift agrees with \eqref{wall} to 0.15\%. For $\sigma=4$, $|u|=1.3\times10^{-15}$.

To reach a chosen $|u|$, solve for the strength:
\begin{equation}
\sigma=\frac{3}{2L\,\mathrm{Re}\,\kappa}
\left[\ln\frac1{|u|}+2|\mathrm{Im}\,\kappa|\,\mathrm{Re}\,X_w\right].
\label{lower}
\end{equation}
For $|u|=10^{-6}$ this gives $0.116\,(13.8+0.15)=1.6$. The need for $L$ grows as $\mathrm{Re}\,\kappa$ falls: a mode whose index approaches that of the substrate radiates at a grazing angle and is hard to absorb.

\section{What the grid adds}

Let nodes have complex coordinates $X_i$, with steps $h_-$ and $h_+$ to either side, and let each interface lie on a node. Integrating \eqref{wave} over the cell around node $i$ gives
\begin{multline}
\frac{E_{i+1}-E_i}{h_+}-\frac{E_i-E_{i-1}}{h_-}
+\frac{k_0^2}{2}(h_+\varepsilon_++h_-\varepsilon_-)E_i\\
=\beta_h^2\,\frac{h_++h_-}{2}E_i .
\label{fd}
\end{multline}
This is a complex symmetric problem $Ae=\beta_h^2Me$ with diagonal $M$. Inverse iteration solves $(A-\mu M)v_{\rm new}=Mv$ repeatedly, then updates $\mu=v^TAv/v^TMv$, with a transpose and no conjugation. Starting $\mu$ at the isolated-core value requires no knowledge of the leaky root.

Insert the true field into \eqref{fd}. The first derivatives cancel by continuity, and the second derivatives cancel against the remaining terms by \eqref{wave}. With one-sided derivatives, the residual is
\begin{multline}
\tau_i=\tfrac16(h_+^2E'''_+-h_-^2E'''_-)\\
+\tfrac1{24}(h_+^3E''''_++h_-^3E''''_-)+\cdots .
\end{multline}
Thus $AE=\beta^2ME+\tau$. Multiplying from the left by $e^T$ and using the symmetry of $A$ gives $(\beta_h^2-\beta^2)e^TME=e^T\tau$, where $e\to E$ to leading order.

Now collect the sum $\sum_iE_i\tau_i$ by intervals instead of nodes. An interval of step $H=h\,dX/dx$, with $h$ the real grid step, receives $H^2(E_iE'''_i-E_{i+1}E'''_{i+1})/6\simeq-H^3(EE''')'/6$ from the first part, and $H^3EE''''/12$ from the second. Inside an interval $q$ is constant, so $E'''=qE'$, $E''''=q^2E$ and $(EE''')'=qE'^2+q^2E^2$. The sum becomes
\begin{equation}
\beta_h^2-\beta^2\simeq-h^2\,
\frac{\displaystyle\int\left(\frac{dX}{dx}\right)^2
\left[\frac{qE'^2}{6}+\frac{q^2E^2}{12}\right]dX}
{\displaystyle\int E^2dX}.
\label{grid}
\end{equation}
An index jump on a node leaves no first-order term, because \eqref{fd} weights the permittivity on each side by its own half-step and so cancels both one-sided second derivatives. The jump in $E'''$ enters only at order $h^2$ and is already contained in the sum over intervals.

For steps of 10, 5 and 2.5 nm the errors in $N$ are $6.14\times10^{-4}$, $1.54\times10^{-4}$ and $3.84\times10^{-5}$. The last two give an order of 2.000, and at 2.5 nm the coefficient in \eqref{grid} is reproduced to a relative $7.5\times10^{-5}$. Extrapolating the real part from the two finer grids,
\begin{equation}
\frac{4(2.85307609)-2.85296087}{3}=2.8531145,
\end{equation}
which is the analytic value. Extrapolation of $\beta^2$ from 2.5 and 1.25 nm agrees with the complex root to $7\times10^{-10}$ in $N$.

The factor $(dX/dx)^2$ in \eqref{grid} argues against a very large $\sigma$. For a strong absorber, $|E^2|$ has fallen by $e$ at $t^3\simeq3/(2\sigma L\,\mathrm{Re}\,\kappa)$. The stretch there is
\begin{equation}
\sigma t^2\simeq\sigma^{1/3}\left(\frac{3}{2L\,\mathrm{Re}\,\kappa}\right)^{2/3}.
\end{equation}
It reaches one at $\sigma\simeq(2L\,\mathrm{Re}\,\kappa/3)^2\simeq74$ in the example. This is an estimate of where the absorber begins to coarsen the grid seen by the wave, not a sharp bound. The value $\sigma=4$ lies between it and the 1.6 found from \eqref{lower}.

\section{Choosing and checking the setting}

First estimate $\mathrm{Re}\,\kappa$ from the isolated core. Choose $L$ and $\sigma$ from \eqref{lower}, staying well below the coarsening estimate. Refine $h$ at fixed $\sigma$, extrapolate, and then change $\sigma$.

The last change also identifies the mode. Waves confined mainly to the stretched substrate obey roughly $\kappa X_w=m\pi$ with integer $m$, so their $\beta^2$ follows $X_w$. On the 10 nm grid, six eigenvalues lie within 5 of the leaky root in $N^2$. When $\sigma$ changes from 4 to 3, one of them stays in place to within $2\times10^{-4}$: the leaky mode.

The meaning of $\mathrm{Im}\,N$ can be tested without any absorber. The isolated-core field was launched in a closed, real box with 20 $\mu$m of substrate and expanded in the box modes. Its squared overlap with the launched field decays between 15 and 40 $\mu$m along $z$ at 2569 dB/cm, 0.36\% above the root. The 10 nm grid used there by itself raises $\mathrm{Im}\,N$ by 0.26\%. At the angle of the leaky wave, a ray reflected from the box floor returns after about $2(20)(2.853/1.993)=57$ $\mu$m, beyond the fitted range. The launched field also contains steeper waves that return sooner, so a slight effect of the floor remains in the fit.

For very thick oxide the absorber above the core becomes a source of error. At 2000 nm the loss is $6\times10^{-13}$ dB/cm, so $\mathrm{Im}\,N$ is only about $2\times10^{-18}$. The field above the core decays and radiates nothing, but stretching its coordinate makes the grid error \eqref{grid} complex, and the imaginary part left after extrapolation then exceeds $\mathrm{Im}\,N$. Leave the upper layer unstretched in that case, or use \eqref{thick}.

\section{From the slab to a real wafer}

A 220 nm silicon layer near 1550 nm is a common photonic choice, but photonic wafers usually have roughly 2 to 3 $\mu$m of buried oxide. The 200 nm used here is far thinner and closer to wafers made for electronics. A real waveguide also has a finite width. For a strip 450 nm wide, an effective-index estimate lowers $N$ from 2.85 to 2.42. The slab loss cannot be carried over to it. The field of a strip contains a range of lateral wavenumbers $k_y$, and in the oxide each component decays with $\gamma^2=\beta^2+k_y^2-k_0^2n_{\rm ox}^2$. Components with small $k_y$ reach furthest: for them $\gamma/k_0$ is about $\sqrt{2.42^2-1.44^2}=1.94$, against 2.46 in the slab. The strip therefore leaks more than the slab, by a factor that grows with oxide thickness, and it needs a full vector calculation of its own. For the slab, with other settings fixed, 10 nm more oxide lowers the loss by 18\%, 5 nm more core by 6\%, and heating by 50 K by about 2\%. Sidewall roughness and nonlinear absorption are left out.

In this slab model about 590 nm of oxide brings the leakage to about 1 dB/cm. That figure requires that no light return from the substrate. A specular back face 725 $\mu$m down would return it after 2.1 mm. This is harmless when the power decays in 17 $\mu$m, but not at 1 dB/cm, where the decay length is 4.3 cm. At 1000 nm of oxide the leakage is $3\times10^{-4}$ dB/cm, below a Drude estimate of $4\times10^{-3}$ dB/cm for bulk silicon with $10^{15}$ carriers per cm$^3$, so in the slab tunnelling no longer sets the loss. The Drude figure is rough, and measured free-carrier absorption is usually higher, which only strengthens this comparison. A strip leaks more and needs a thicker oxide to reach the same point. The numerical output lists the inputs of these estimates.

\section*{Computed values}
\begin{verbatim}
photon energy 0.80 eV; vacuum wavelength 1549.8 nm
k0 2.145382e-04 1/bohr
indices (rough): silicon 3.48, oxide 1.44
core 220 nm, buried oxide 200 nm
core phase k0 d sqrt(nSi^2-nox^2) 2.8257 rad (below pi: one TE mode)
isolated-core index 2.85144942
isolated core kappa/k0 1.994903, gamma/k0 2.461131
outgoing root N = 2.853114511 + 0.007269359 i
solver, extrapolated N = 2.853114510 + 0.007269359 i
|solver - root| 7.3e-10
root kappa/k0 = 1.992561 -0.010409 i
root gamma/k0 = 2.463063 +0.008421 i
substrate amplitude grows by e in 23.70 um
power loss 2559.85 dB/cm
power 1/e length 16.966 um
closed-box loss, no absorber 2568.97 dB/cm
domain: top 1600 nm (absorber 1200 nm)
domain: substrate 1800 nm (absorber 1600 nm), sigma 4.0
h 10.0 nm: N = 2.85250044 + 0.00728814 i, |error| 6.144e-04
h 5.0 nm: N = 2.85296087 + 0.00727406 i, |error| 1.537e-04
h 2.5 nm: N = 2.85307609 + 0.00727053 i, |error| 3.844e-05
observed order 1.9997
h^2 coefficient: formula vs solver, relative gap 7.5e-05
wall echo |exp(2i kappa X)|: sigma 4.0: 1.3e-15
wall echo |exp(2i kappa X)|: sigma 0.8: 1.18e-03
weak-absorber index shift, solver 1.733e-05
weak-absorber shift: formula vs solver, relative gap 1.5e-03
eigenvalues with |N^2 - root^2| < 5: 6; unmoved by sigma: 1
oxide 100 nm: loss root 1.9318e+04, thick-oxide law 1.8805e+04 dB/cm
oxide 200 nm: loss root 2.5598e+03, thick-oxide law 2.5563e+03 dB/cm
oxide 400 nm: loss root 4.7233e+01, thick-oxide law 4.7236e+01 dB/cm
oxide 1000 nm: loss root 2.9804e-04, thick-oxide law 2.9804e-04 dB/cm
oxide 2000 nm: loss root 6.4209e-13, thick-oxide law 6.4209e-13 dB/cm
oxide needed for 1 dB/cm 593.2 nm
neglected: 450 nm wide strip, effective-index estimate N 2.420
neglected: heating 50 K at rough dn/dT 1.8e-04 1/K:
  Re N change +0.00890, loss 2515.2 dB/cm
core 5 nm thicker: loss 2398.1 dB/cm
oxide 10 nm thicker: loss 2095.8 dB/cm
carriers 1e+15 cm^-3, mass 0.3 m_e, mobility 450 cm2/Vs:
  Drude index change -1.0e-06, loss 3.9e-03 dB/cm
return from back of 725 um substrate after 2.08 mm
\end{verbatim}
